# From tunnelling oscillation to hopping: a two-site particle under pure dephasing: a program that tests the result

```python
"""Two equal sites L, R with tunnelling and pure dephasing.
Result under test: z = P_L - P_R obeys z'' + Gamma z' + Omega^2 z = 0,
is overdamped for Gamma > 2 Omega, and for Gamma >> Omega follows hopping
with one-way rate k = Omega^2 / (2 Gamma), so that z decays at rate 2k.
Omega: angular frequency of the undamped population oscillation
       (hbar Omega is the full tunnel splitting).
Gamma: decay rate of the off-diagonal density-matrix element, site basis.
bias:  energy difference of the sites divided by hbar.
Tests use hbar = 1 and Omega = 1 unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid
from scipy.linalg import expm
from scipy.special import beta

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SZ = np.diag([1, -1]).astype(complex)
ID = np.eye(2, dtype=complex)


def liouvillian(omega, gamma, bias=0.0):
    """Generator acting on the row-major flattened density matrix."""
    ham = -0.5 * omega * SX + 0.5 * bias * SZ
    unitary = -1j * (np.kron(ham, ID) - np.kron(ID, ham.T))
    jump = np.sqrt(gamma / 2) * SZ
    square = jump.conj().T @ jump
    noise = (np.kron(jump, jump.conj())
             - 0.5 * np.kron(square, ID) - 0.5 * np.kron(ID, square.T))
    return unitary + noise


def z_path(omega, gamma, dt, steps):
    """Population difference by repeated density-matrix propagation."""
    step = expm(liouvillian(omega, gamma) * dt)
    rho = np.array([1, 0, 0, 0], dtype=complex)
    values = [1.0]
    for _ in range(steps):
        rho = step @ rho
        values.append((rho[0] - rho[3]).real)
    return np.array(values)


def z_formula(omega, gamma, t):
    """Closed solution of the damped-oscillator equation."""
    if np.isclose(gamma, 2 * omega, rtol=1e-12):
        return (1 + omega * t) * np.exp(-omega * t)
    s = np.sqrt(complex(gamma**2 / 4 - omega**2))
    return (np.exp(-gamma * t / 2)
            * (np.cosh(s * t) + gamma / (2 * s) * np.sinh(s * t))).real


def slow_rate(omega, gamma, bias=0.0):
    """Smallest nonzero decay rate from diagonalization."""
    rates = np.sort(-np.linalg.eigvals(liouvillian(omega, gamma, bias)).real)
    return rates[1]


# Closed solution against density-matrix propagation in all three regimes.
times = np.arange(401) * 0.03
for gamma in (0.5, 2.0, 5.0):
    error = np.max(np.abs(z_path(1, gamma, 0.03, 400)
                          - z_formula(1, gamma, times)))
    assert error < 1e-9

# Average of Schroedinger trajectories with random site-energy noise.
# Tolerance: over four standard errors of a mean over 20000 trajectories.
rng = np.random.default_rng(7)
n_traj, dt = 20000, 0.01
half = expm(0.5j * SX * dt / 2)
noise_error = 0.0
for gamma in (1.0, 4.0):
    psi = np.zeros((2, n_traj), dtype=complex)
    psi[0] = 1
    for n in range(1, 401):
        psi = half @ psi
        phase = rng.normal(0, np.sqrt(2 * gamma * dt), n_traj)
        kick = np.exp(-0.5j * phase)
        psi[0] *= kick
        psi[1] *= kick.conj()
        psi = half @ psi
        if n % 100 == 0:
            z_mean = np.mean(abs(psi[0])**2 - abs(psi[1])**2)
            noise_error = max(noise_error,
                              abs(z_mean - z_formula(1, gamma, n * dt)))
assert noise_error < 0.03

# Threshold, sign of z, monotone decay and the fastest relaxation.
below = np.linalg.eigvals(liouvillian(1, 1.99)).imag
above = np.linalg.eigvals(liouvillian(1, 2.01)).imag
assert np.max(abs(below)) > 0.05 and np.max(abs(above)) < 1e-6
assert np.min(z_path(1, 1.8, 0.02, 600)) < -1e-3
over_path = z_path(1, 2.2, 0.02, 600)
assert np.min(over_path) > 0 and np.all(np.diff(over_path) < 0)
gammas = np.linspace(0.5, 6, 111)
gaps = np.array([slow_rate(1, g) for g in gammas])
gamma_fastest = gammas[np.argmax(gaps)]
assert abs(gamma_fastest - 2) < 0.051

# Strong-dephasing rate and its first correction, of relative size 1/Gamma^2.
for gamma in (20.0, 40.0):
    k_numeric = slow_rate(1, gamma) / 2
    relative = k_numeric / (1 / (2 * gamma)) - 1
    assert abs(relative * gamma**2 - 1) < 3 / gamma**2

# Area under z on both sides of the threshold, and early transfer.
for gamma in (0.7, 5.0):
    area = simpson(z_path(1, gamma, 0.02, 6000), dx=0.02)
    assert abs(area / gamma - 1) < 1e-5
early = (1 - z_path(1, 3.0, 1e-3, 1)[-1]) / 2
assert abs(early / (1e-3**2 / 4) - 1) < 2e-3

# Biased hop rate at weak tunnelling.
for bias in (0.5, 2.0):
    numeric = slow_rate(0.01, 1.0, bias) / 2
    formula = 0.01**2 / (2 * (1 + bias**2))
    assert abs(numeric / formula - 1) < 1e-3

# Worked example: rough inputs, hydrogen beside oxygen in niobium.
splitting = 0.2       # meV, at the reference temperature
drag = 0.3            # hbar Gamma / (k_B T)
t_ref, t_mid, t_hot = 5.0, 20.0, 50.0   # K
bias_mev = 1.0
barrier_mev = 100.0
vibration_mev = 100.0
lattice_rms_nm = 0.004

kb_mev = const.k / const.e * 1e3
per_ps = 1e-3 * const.e / const.hbar * 1e-12   # rate of 1 meV / hbar
omega_ps = splitting * per_ps
t_cross = 2 * splitting / (drag * kb_mev)


def gamma_ps(temp):
    return drag * kb_mev * temp * per_ps


# Crossover temperature checked by the spectrum on either side of it.
for factor, oscillates in ((0.98, True), (1.02, False)):
    spectrum = np.linalg.eigvals(
        liouvillian(1, gamma_ps(factor * t_cross) / omega_ps))
    assert (np.max(abs(spectrum.imag)) > 1e-3) == oscillates

# Cold case: oscillation and depth of the first minimum.
g_cold = gamma_ps(t_ref)
w_cold = np.sqrt(omega_ps**2 - g_cold**2 / 4)
first_min = -np.exp(-np.pi * g_cold / (2 * w_cold))
assert abs(np.min(z_path(omega_ps, g_cold, 0.01, 3000)) - first_min) < 1e-5

# Middle case: two real decay rates.
g_mid = gamma_ps(t_mid)
root = np.sqrt(g_mid**2 / 4 - omega_ps**2)
slow_mid, fast_mid = g_mid / 2 - root, g_mid / 2 + root
assert abs(slow_mid / slow_rate(omega_ps, g_mid) - 1) < 1e-8
k_mid = omega_ps**2 / (2 * g_mid)

# Hot case: hopping.
g_hot = gamma_ps(t_hot)
k_hot = omega_ps**2 / (2 * g_hot)
k_hot_full = slow_rate(omega_ps, g_hot) / 2
t_path = np.arange(5001) * 0.02
hop_error = np.max(np.abs(z_path(omega_ps, g_hot, 0.02, 5000)
                          - np.exp(-2 * k_hot * t_path)))
assert abs(k_hot_full / k_hot - 1) < 0.05 and hop_error < 0.05
k_atomic = k_hot * 1e12 * const.physical_constants["atomic unit of time"][0]

# Bath dressing: thermal change of the phase exponent, divided by 2K,
# for temperatures 1 and 10 and time 3 in units with hbar = k_B = 1.
freq = np.linspace(1e-6, 400, 400001)
coth_change = 1 / np.tanh(freq / 20) - 1 / np.tanh(freq / 2)
exponent = trapezoid(coth_change * 2 * np.sin(1.5 * freq)**2 / freq, freq)
assert abs(exponent - (np.pi * 3 * 9 - np.log(10))) < 1e-3

bath_k = drag / (2 * np.pi)
dressing = (t_hot / t_ref)**(2 * bath_k)


def memory_integrand(a):
    return bath_k * np.exp(-bath_k * a) * (-np.expm1(-a))**(-2 * bath_k)


memory = quad(memory_integrand, 0, 1)[0] + quad(memory_integrand, 1, np.inf)[0]
assert abs(memory - bath_k * beta(bath_k, 1 - 2 * bath_k)) < 1e-5
reaction = np.cos(np.pi * bath_k)
bath_total = dressing * memory * reaction
t_cross_dressed = t_cross * (t_cross / t_ref)**(bath_k / (1 - bath_k))
dressed_splitting = splitting * (t_cross_dressed / t_ref)**bath_k
assert abs(drag * kb_mev * t_cross_dressed / (2 * dressed_splitting) - 1) < 1e-10

# Barrier modulation by lattice motion, Gaussian average by quadrature.
kappa_nm = np.sqrt(2 * const.m_p * barrier_mev * 1e-3 * const.e) / const.hbar * 1e-9
strength = kappa_nm * lattice_rms_nm
u = np.linspace(-10, 10, 4001)
weight = np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)
mean_amp = trapezoid(weight * np.exp(-strength * u), u)
mean_square = trapezoid(weight * np.exp(-2 * strength * u), u)
lattice_factor = np.exp(strength**2)
assert abs(mean_square / mean_amp**2 - lattice_factor) < 1e-8

# Static bias, over-barrier escape and excited-level occupation.
thermal = kb_mev * t_hot
bias_factor = g_hot**2 / (g_hot**2 + (bias_mev * per_ps)**2)
balance = np.exp(-bias_mev / thermal)
attempt = vibration_mev * per_ps / (2 * np.pi)
escape = attempt * np.exp(-barrier_mev / thermal)
occupation = np.exp(-vibration_mev / thermal)
assert escape < 1e-3 * k_hot

print("CHECKS (Omega = 1)")
print(f"largest noise-average error in z: {noise_error:.4f}")
print(f"Gamma of fastest relaxation: {gamma_fastest:.2f}")
print("INPUTS (rough)")
print(f"tunnel splitting at {t_ref:.0f} K: {splitting:.2f} meV")
print(f"hbar Gamma / k_B T: {drag:.2f}")
print(f"site bias for estimate: {bias_mev:.1f} meV")
print(f"barrier above level: {barrier_mev:.0f} meV")
print(f"vibrational gap: {vibration_mev:.0f} meV")
print(f"lattice rms amplitude: {lattice_rms_nm:.3f} nm")
print("CROSSOVER")
print(f"Omega: {omega_ps:.4f} 1/ps")
print(f"crossover temperature: {t_cross:.2f} K")
print(f"same with bath dressing: {t_cross_dressed:.2f} K")
print(f"AT {t_ref:.0f} K")
print(f"Gamma: {g_cold:.4f} 1/ps")
print(f"Gamma/Omega: {g_cold / omega_ps:.3f}")
print(f"damped angular frequency: {w_cold:.4f} 1/ps")
print(f"time of first minimum: {np.pi / w_cold:.2f} ps")
print(f"z at first minimum: {first_min:.4f}")
print(f"AT {t_mid:.0f} K")
print(f"Gamma: {g_mid:.4f} 1/ps")
print(f"Gamma/Omega: {g_mid / omega_ps:.3f}")
print(f"slow decay rate of z: {slow_mid:.4f} 1/ps")
print(f"fast decay rate of z: {fast_mid:.4f} 1/ps")
print(f"half the slow rate: {slow_mid / 2:.4f} 1/ps")
print(f"Omega^2/(2 Gamma): {k_mid:.4f} 1/ps")
print(f"half slow rate / limit: {slow_mid / (2 * k_mid):.3f}")
print(f"AT {t_hot:.0f} K")
print(f"hbar Gamma: {drag * thermal:.3f} meV")
print(f"Gamma: {g_hot:.4f} 1/ps")
print(f"Gamma/Omega: {g_hot / omega_ps:.3f}")
print(f"hop rate Omega^2/(2 Gamma): {k_hot:.5f} 1/ps")
print(f"hop rate in atomic units: {k_atomic:.3e}")
print(f"half the exact slow rate: {k_hot_full:.5f} 1/ps")
print(f"exact / limit: {k_hot_full / k_hot:.4f}")
print(f"mean dwell time 1/k: {1 / k_hot:.1f} ps")
print(f"decay time of z, 1/(2k): {1 / (2 * k_hot):.1f} ps")
print(f"largest error of hop law in z: {hop_error:.4f}")
print(f"NEGLECTED EFFECTS AT {t_hot:.0f} K")
print(f"thermal energy k_B T: {thermal:.3f} meV")
print(f"bias factor on mean of uphill and downhill rates: {bias_factor:.3f}")
print(f"uphill/downhill rate ratio: {balance:.3f}")
print(f"bath coupling K: {bath_k:.4f}")
print(f"bath dressing factor: {dressing:.3f}")
print(f"bath memory factor: {memory:.4f}")
print(f"bath reaction factor: {reaction:.4f}")
print(f"product of bath factors: {bath_total:.3f}")
print(f"tunnel decay constant kappa: {kappa_nm:.1f} 1/nm")
print(f"lattice factor, mean square / squared mean amplitude: {lattice_factor:.3f}")
print(f"over-barrier rate: {escape:.2e} 1/ps")
print(f"excited-level Boltzmann factor: {occupation:.2e}")
print("done: every assertion held")
```

It prints:

```
CHECKS (Omega = 1)
largest noise-average error in z: 0.0034
Gamma of fastest relaxation: 2.00
INPUTS (rough)
tunnel splitting at 5 K: 0.20 meV
hbar Gamma / k_B T: 0.30
site bias for estimate: 1.0 meV
barrier above level: 100 meV
vibrational gap: 100 meV
lattice rms amplitude: 0.004 nm
CROSSOVER
Omega: 0.3039 1/ps
crossover temperature: 15.47 K
same with bath dressing: 16.37 K
AT 5 K
Gamma: 0.1964 1/ps
Gamma/Omega: 0.646
damped angular frequency: 0.2876 1/ps
time of first minimum: 10.93 ps
z at first minimum: -0.3421
AT 20 K
Gamma: 0.7855 1/ps
Gamma/Omega: 2.585
slow decay rate of z: 0.1439 1/ps
fast decay rate of z: 0.6416 1/ps
half the slow rate: 0.0719 1/ps
Omega^2/(2 Gamma): 0.0588 1/ps
half slow rate / limit: 1.224
AT 50 K
hbar Gamma: 1.293 meV
Gamma: 1.9638 1/ps
Gamma/Omega: 6.463
hop rate Omega^2/(2 Gamma): 0.02351 1/ps
hop rate in atomic units: 5.686e-07
half the exact slow rate: 0.02410 1/ps
exact / limit: 1.0252
mean dwell time 1/k: 42.5 ps
decay time of z, 1/(2k): 21.3 ps
largest error of hop law in z: 0.0209
NEGLECTED EFFECTS AT 50 K
thermal energy k_B T: 4.309 meV
bias factor on mean of uphill and downhill rates: 0.626
uphill/downhill rate ratio: 0.793
bath coupling K: 0.0477
bath dressing factor: 1.246
bath memory factor: 1.0078
bath reaction factor: 0.9888
product of bath factors: 1.242
tunnel decay constant kappa: 69.4 1/nm
lattice factor, mean square / squared mean amplitude: 1.080
over-barrier rate: 2.01e-09 1/ps
excited-level Boltzmann factor: 8.33e-11
done: every assertion held
```
